# Ion flux and the critical temperature for amorphization: an Arrhenius relation: test program

```python
"""
Result under test: for damage generation balanced by thermally activated
recovery, the critical temperature Tc for amorphization obeys
    flux = J0 * exp(-barrier / (kB * Tc)).
For first-order recovery and unlimited fluence,
    J0 = attempt * threshold / (sigma * (1 - threshold)).

sigma      area damaged by one ion, nm^2
flux       ions per area and time, nm^-2 s^-1
fluence    ions per area, nm^-2
barrier    activation energy of recovery, eV
attempt    prefactor of the recovery rate, s^-1
threshold  damaged fraction at which the crystal collapses
ratio      recovery rate divided by sigma * flux
Model parameters are chosen round values, not data for a material.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = constants.k / constants.e
barrier, attempt, sigma, threshold = 1.0, 1.0e13, 10.0, 0.2
reference_flux = 0.01
fluxes = np.array([0.001, 0.01, 0.1])
short_fluence, long_fluence = 0.03, 1.0
PER_NM2_TO_PER_CM2 = (constants.centi / constants.nano) ** 2


def recovery_rate(temperature):
    return attempt * np.exp(-barrier / (KB * temperature))


def arrhenius_temperature(flux, critical_ratio):
    prefactor = attempt / (sigma * critical_ratio)
    return barrier / (KB * np.log(prefactor / flux))


def damage_formula(ratio, fluence):
    return -np.expm1(-(1 + ratio) * sigma * fluence) / (1 + ratio)


def integrated_damage(temperature, flux, fluence, order):
    """Damaged fraction from direct integration in time."""
    rate = recovery_rate(temperature)
    solution = solve_ivp(
        lambda t, n: sigma * flux * (1 - n) - rate * n**order,
        (0, fluence / flux), [0.0], method="LSODA", rtol=1e-9, atol=1e-12)
    assert solution.success
    return solution.y[0, -1]


def integrated_critical_temperature(flux, fluence, order):
    return brentq(
        lambda T: integrated_damage(T, flux, fluence, order) - threshold,
        250.0, 600.0, xtol=1e-7)


def simulated_damage(rate, duration, runs, rng):
    """Random discs on a periodic layer; every damaged cell heals by itself."""
    cells, pitch = 100, 0.5
    area = (cells * pitch) ** 2
    radius_squared = sigma / np.pi / pitch**2
    offsets = np.arange(-4, 6)
    results = []
    for _ in range(runs):
        healing_time = np.zeros((cells, cells))
        count = rng.poisson(reference_flux * area * duration)
        times = np.sort(rng.uniform(0, duration, count))
        centres = rng.uniform(0, cells, (count, 2))
        for time, (cx, cy) in zip(times, centres):
            ix, iy = int(cx) + offsets, int(cy) + offsets
            inside = ((ix - cx)**2)[:, None] + ((iy - cy)**2)[None, :]
            rows, cols = np.nonzero(inside < radius_squared)
            rows, cols = ix[rows] % cells, iy[cols] % cells
            crystalline = healing_time[rows, cols] <= time
            rows, cols = rows[crystalline], cols[crystalline]
            healing_time[rows, cols] = time + rng.exponential(
                1 / rate, len(rows))
        results.append(np.mean(healing_time > duration))
    return np.mean(results), np.std(results, ddof=1) / np.sqrt(runs)


def integrated_critical_fluence(temperature, duration=200.0):
    """First passage through the threshold; None if it is not reached."""
    rate = recovery_rate(temperature)

    def crossing(t, n):
        return n[0] - threshold
    crossing.terminal = True
    solution = solve_ivp(
        lambda t, n: sigma * reference_flux * (1 - n) - rate * n,
        (0, duration), [0.0], method="DOP853", events=crossing,
        rtol=1e-11, atol=1e-13, max_step=0.5)
    assert solution.success
    hits = solution.t_events[0]
    return reference_flux * hits[0] if len(hits) else None


# Unlimited and finite fluence with first-order recovery
steady_ratio = (1 - threshold) / threshold
steady_prefactor = attempt / (sigma * steady_ratio)
Tc = arrhenius_temperature(reference_flux, steady_ratio)
minimum_fluence = -np.log(1 - threshold) / sigma
short_ratio = brentq(
    lambda x: damage_formula(x, short_fluence) - threshold, 0, steady_ratio)

print("barrier =", barrier, "eV")
print(f"attempt rate = {attempt:.1e} s^-1")
print("damage area per ion =", sigma, "nm^2")
print("threshold fraction =", threshold)
print("reference flux =", reference_flux, "nm^-2 s^-1")
print(f"reference flux = {reference_flux*PER_NM2_TO_PER_CM2:.2e} cm^-2 s^-1")
print(f"critical ratio, unlimited fluence = {steady_ratio:.4f}")
print(f"J0, unlimited fluence = {steady_prefactor:.4e} nm^-2 s^-1")
print(f"recovery rate at reference Tc = {recovery_rate(Tc):.4f} s^-1")

# Spatial simulation against the mean rate equation
rng = np.random.default_rng(20)
for label, temperature, duration, runs in (
        ("at Tc", Tc, 12.0, 150), ("at Tc-10 K", Tc - 10, 3.0, 400)):
    rate = recovery_rate(temperature)
    mean, error = simulated_damage(rate, duration, runs, rng)
    expected = damage_formula(rate / (sigma * reference_flux),
                              reference_flux * duration)
    assert error < 0.005
    assert abs(mean - expected) < 4 * error
    print(f"simulated fraction {label}, {duration:.0f} s = "
          f"{mean:.4f} +- {error:.4f}")
    print(f"formula fraction {label}, {duration:.0f} s = {expected:.4f}")

# Critical temperatures from time integration against the Arrhenius relation
second_order_ratio = (1 - threshold) / threshold**2
cases = (
    ("linear, unlimited", long_fluence, 1, steady_ratio),
    ("linear, short", short_fluence, 1, short_ratio),
    ("quadratic, unlimited", long_fluence, 2, second_order_ratio),
    ("quadratic, short", short_fluence, 2, None))
print("short fluence =", short_fluence, "nm^-2")
print(f"minimum fluence without recovery = {minimum_fluence:.5f} nm^-2")
print(f"critical ratio, linear, short = {short_ratio:.4f}")
print(f"J0, linear, short = {attempt/(sigma*short_ratio):.4e} nm^-2 s^-1")
print(f"critical ratio, quadratic, unlimited = {second_order_ratio:.4f}")
print("Tc in K at fluxes 0.001, 0.01, 0.1 nm^-2 s^-1:")
for label, fluence, order, critical_ratio in cases:
    temperatures = np.array([
        integrated_critical_temperature(J, fluence, order) for J in fluxes])
    if critical_ratio is not None:
        predicted = arrhenius_temperature(fluxes, critical_ratio)
        assert np.max(np.abs(temperatures - predicted)) < 0.01
    energies = -KB * np.diff(np.log(fluxes)) / np.diff(1 / temperatures)
    assert np.max(np.abs(energies - barrier)) < 1e-4
    print(f"  {label}: " + ", ".join(f"{T:.2f}" for T in temperatures))
    print(f"  barrier from outer fluxes = "
          f"{KB*np.log(fluxes[-1]/fluxes[0])/(1/temperatures[0]-1/temperatures[-1]):.4f} eV")
assert integrated_damage(250.0, reference_flux,
                         0.95 * minimum_fluence, 1) < threshold
assert integrated_damage(250.0, reference_flux,
                         1.05 * minimum_fluence, 1) > threshold

# Sensitivity to flux, by differences of independently found temperatures
step = 0.05
upper = integrated_critical_temperature(
    reference_flux * np.exp(step), long_fluence, 1)
lower = integrated_critical_temperature(
    reference_flux * np.exp(-step), long_fluence, 1)
sensitivity = KB * Tc**2 / barrier
assert abs((upper - lower) / (2 * step) / sensitivity - 1) < 1e-3
print(f"reference Tc = {Tc:.2f} K")
print(f"reference Tc = {Tc-constants.zero_Celsius:.2f} deg C")
print(f"dTc/d ln(flux) = {sensitivity:.3f} K")
print(f"local slope per decade of flux = {sensitivity*np.log(10):.2f} K")

# First-passage fluence and its logarithmic divergence
print("critical fluence at reference flux:")
passages = {}
for distance in (100.0, 30.0, 10.0, 1.0, 0.01, 0.001):
    temperature = Tc - distance
    ratio = recovery_rate(temperature) / (sigma * reference_flux)
    formula = -np.log(threshold * (steady_ratio - ratio)) / (
        sigma * (1 + ratio))
    passage = integrated_critical_fluence(temperature)
    assert passage is not None and abs(passage / formula - 1) < 1e-4
    passages[distance] = passage
    print(f"  Tc - {distance:g} K: {passage:.5f} nm^-2")
increment = passages[0.001] - passages[0.01]
predicted_increment = threshold * np.log(10) / sigma
assert abs(increment / predicted_increment - 1) < 0.01
assert integrated_critical_fluence(Tc + 5) is None
print(f"increase over last decade = {increment:.5f} nm^-2")
print(f"limiting increase per decade = {predicted_increment:.5f} nm^-2")

# Fixed site populations with different recovery barriers
barriers = np.array([0.9, 1.0, 1.1])
weights = np.full(3, 1 / 3)


def population_damage(log_flux, beta):
    generation = sigma * np.exp(log_flux)
    return generation / (generation + attempt * np.exp(-beta * barriers))


def critical_log_flux(beta):
    return brentq(
        lambda y: weights @ population_damage(y, beta) - threshold,
        -60, 40, xtol=1e-12)


print("population barriers (equal weights) =", barriers.tolist(), "eV")
print(f"arithmetic mean barrier = {weights @ barriers:.4f} eV")
apparent_energies = []
for temperature in (300.0, 400.0, 600.0):
    beta, shift = 1 / (KB * temperature), 0.005
    slope = -(critical_log_flux(beta + shift)
              - critical_log_flux(beta - shift)) / (2 * shift)
    fractions = population_damage(critical_log_flux(beta), beta)
    response = weights * fractions * (1 - fractions)
    apparent = response @ barriers / response.sum()
    assert abs(slope - apparent) < 1e-5
    apparent_energies.append(apparent)
    print(f"apparent energy at {temperature:.0f} K = {apparent:.4f} eV")
assert np.ptp(apparent_energies) > 1e-3
assert min(abs(np.array(apparent_energies) - weights @ barriers)) > 1e-3

print("OK")
```

It prints:

```
barrier = 1.0 eV
attempt rate = 1.0e+13 s^-1
damage area per ion = 10.0 nm^2
threshold fraction = 0.2
reference flux = 0.01 nm^-2 s^-1
reference flux = 1.00e+12 cm^-2 s^-1
critical ratio, unlimited fluence = 4.0000
J0, unlimited fluence = 2.5000e+11 nm^-2 s^-1
recovery rate at reference Tc = 0.4000 s^-1
simulated fraction at Tc, 12 s = 0.1995 +- 0.0013
formula fraction at Tc, 12 s = 0.1995
simulated fraction at Tc-10 K, 3 s = 0.2062 +- 0.0011
formula fraction at Tc-10 K, 3 s = 0.2050
short fluence = 0.03 nm^-2
minimum fluence without recovery = 0.02231 nm^-2
critical ratio, linear, short = 1.9141
J0, linear, short = 5.2245e+11 nm^-2 s^-1
critical ratio, quadratic, unlimited = 20.0000
Tc in K at fluxes 0.001, 0.01, 0.1 nm^-2 s^-1:
  linear, unlimited: 350.03, 376.16, 406.50
  barrier from outer fluxes = 1.0000 eV
  linear, short: 342.42, 367.38, 396.27
  barrier from outer fluxes = 1.0000 eV
  quadratic, unlimited: 367.89, 396.87, 430.79
  barrier from outer fluxes = 1.0000 eV
  quadratic, short: 362.28, 390.34, 423.11
  barrier from outer fluxes = 1.0000 eV
reference Tc = 376.16 K
reference Tc = 103.01 deg C
dTc/d ln(flux) = 12.193 K
local slope per decade of flux = 28.08 K
critical fluence at reference flux:
  Tc - 100 K: 0.02231 nm^-2
  Tc - 30 K: 0.02309 nm^-2
  Tc - 10 K: 0.02888 nm^-2
  Tc - 1 K: 0.05897 nm^-2
  Tc - 0.01 K: 0.14669 nm^-2
  Tc - 0.001 K: 0.19265 nm^-2
increase over last decade = 0.04596 nm^-2
limiting increase per decade = 0.04605 nm^-2
population barriers (equal weights) = [0.9, 1.0, 1.1] eV
arithmetic mean barrier = 1.0000 eV
apparent energy at 300 K = 1.0898 eV
apparent energy at 400 K = 1.0795 eV
apparent energy at 600 K = 1.0630 eV
OK
```
